# Shortest Composition Wavelength Recoverable After a Constant-Diffusivity Anneal

A layered sample has been annealed, its composition profile has been measured, and the profile before the anneal is wanted. The diffusion equation is linear, so it seems enough to undo the decay of each Fourier component by dividing by its decay factor. For short wavelengths that factor is tiny, and the division also multiplies the measurement noise. The reconstructed profile then fills with large, fine ripples that were never in the sample. To avoid them, one must know at which wavelength to stop.

For a constant diffusivity $D$, an anneal time $t$ and a relative noise of 0.001, the answer is about $2.4\sqrt{Dt}$. "Relative noise" means the standard error of the measured amplitude of one Fourier component, divided by the initial amplitude of that component. It does not mean the noise of a single data point. "Recoverable" means that the surviving amplitude is at least as large as its standard error.

## The estimate on an envelope

Replace the composition wave by a triangular one with wavelength $\lambda$ and amplitude $A$ about its mean. From crest to trough the composition falls by $2A$ over a distance $\lambda/2$, so the slope is $4A/\lambda$. The hump above the mean has base $\lambda/2$ and height $A$, and its area, the excess material per unit cross-section, is $A\lambda/4$. This excess drains through both sides of the hump at the total rate $2D(4A/\lambda)=8DA/\lambda$. The fractional decay rate is therefore

$$
\frac{8DA/\lambda}{A\lambda/4}=\frac{32D}{\lambda^2}.
$$

If the wave keeps its shape, its amplitude decays exponentially at this rate. A fall to 0.001 takes $\ln 1000\approx 6.9$ lifetimes, so the wave is just lost when $32Dt/\lambda^2\approx 6.9$. This gives

$$
\lambda\approx\sqrt{32/6.9}\,\sqrt{Dt}\approx 2.2\sqrt{Dt}.
$$

The scale $\sqrt{Dt}$ and a factor near two are now clear. The shape of the wave, the meaning of the noise and the criterion for recovery remain to be treated properly.

## Decay of one component

Let $c(x,t)$ be the composition, with mean $\bar c$. Assume diffusion in one dimension, a constant and known $D$, and a measured region far enough from surfaces for their influence to be neglected. Then

$$
\frac{\partial c}{\partial t}=D\frac{\partial^2 c}{\partial x^2}.
$$

Insert $c=\bar c+a(t)\cos kx$, with $k=2\pi/\lambda$ and $a(0)=A$. Two derivatives of the cosine give $-k^2\cos kx$, so

$$
\frac{da}{dt}=-k^2D\,a,\qquad a(t)=gA,\qquad g=e^{-k^2Dt}.
$$

The surviving fraction $g$ depends on wavelength and time, but not on amplitude. Because the equation is linear, a general profile is a sum of such waves, each decaying independently.

The same factor follows from the picture of spreading. Each thin slice of material spreads into a Gaussian of variance $2Dt$, and the final wave is the initial wave averaged over this Gaussian. The average of $\cos ky$ is the real part of

$$
\frac{1}{\sqrt{4\pi Dt}}\int_{-\infty}^{\infty}e^{-y^2/4Dt+iky}\,dy .
$$

Completing the square gives

$$
-\frac{y^2}{4Dt}+iky=-\frac{(y-2iDtk)^2}{4Dt}-k^2Dt .
$$

The shifted Gaussian has the same integral as the unshifted one, since the integrand has no singularities and vanishes at the far ends. What remains is $e^{-k^2Dt}$. In general, a Gaussian average of variance $v$ multiplies the wave by $e^{-k^2v/2}$, a rule that will serve again for the depth resolution.

## Noise in the measured amplitude

Suppose $N$ equally spaced points cover $m$ whole periods, with $0<m<N/2$. The phase at point $j$ is $\theta_j=2\pi mj/N$, and the data are

$$
d_j=\bar c+gA\cos\theta_j+n_j,
$$

where the errors $n_j$ are independent, with zero mean and standard deviation $s$. Estimate the surviving amplitude by the projection

$$
\hat a=\frac{2}{N}\sum_{j=0}^{N-1}d_j\cos\theta_j .
$$

Over whole periods $\sum\cos\theta_j=0$, so the mean composition drops out. Also,

$$
\sum_j\cos^2\theta_j=\frac N2+\frac12\sum_j\cos2\theta_j=\frac N2,
$$

because the last sum is over equally spaced phases and vanishes when $2m$ is not a multiple of $N$. The signal part of $\hat a$ is therefore $gA$. The errors are independent, so their variances add:

$$
\operatorname{var}\hat a=\frac{4}{N^2}\,s^2\sum_j\cos^2\theta_j=\frac{2s^2}{N}.
$$

The relative amplitude noise is thus

$$
\varepsilon=\frac{s}{A}\sqrt{\frac2N}.
$$

If the phase of the wave is unknown, a sine projection is needed as well. It has the same variance, since $\sum\sin^2\theta_j=N-N/2=N/2$.

The distinction between point noise and amplitude noise has a visible effect. If each of 200 points had noise $0.001A$, then $\varepsilon$ would be $0.001\sqrt{2/200}=10^{-4}$, and the limit derived next would be $2.07\sqrt{Dt}$ instead of $2.39\sqrt{Dt}$.

## The recovery limit

The estimate of the initial amplitude is $\hat A=\hat a/g$. Its mean is $A$, and its standard error is $\varepsilon A/g$. The relative rms error is therefore

$$
\frac{\text{rms error of }\hat A}{A}=\frac{\varepsilon}{g}=\varepsilon\,e^{k^2Dt}.
$$

Compare this with ignoring the data and guessing zero, which makes an error of $A$, or a relative error of 1. When $g<\varepsilon$, dividing by $g$ is worse than guessing zero. The natural place to stop is $g=\varepsilon$. This comparison takes the phase as known. If it is unknown and the whole wave, amplitude and phase, is to be reconstructed, the errors of both projections count, and the break-even point moves to $g=\sqrt2\,\varepsilon$, which for $\varepsilon=0.001$ means $2.45\sqrt{Dt}$ instead of $2.39\sqrt{Dt}$. If only the magnitude is wanted, it stays close to $g=\varepsilon$. Taking logarithms of $g=\varepsilon$,

$$
\frac{4\pi^2Dt}{\lambda^2}=\ln\frac1\varepsilon,
$$

and solving for the wavelength,

$$
\boxed{\lambda_{\min}=2\pi\sqrt{\frac{Dt}{\ln(1/\varepsilon)}}}
$$

For $\varepsilon=0.001$ the logarithm is 6.908 and its square root is 2.628, so $\lambda_{\min}=(6.283/2.628)\sqrt{Dt}=2.39\sqrt{Dt}$.

The limit applies to a component about which nothing but the scale $A$ is known beforehand. If the initial profile is known to be a square wave, for example, its fundamental fixes all its harmonics, and they need not be recovered separately. Without such knowledge, each harmonic must pass the criterion with its own, smaller initial amplitude in $\varepsilon$. A superlattice can then keep a measurable period while the sharpness of its interfaces is lost.

## Comparison with the envelope

The envelope gave a decay rate of $32D/\lambda^2$, and the derivation gives $4\pi^2D/\lambda^2=39.5D/\lambda^2$. The difference comes from the shape. A cosine has slope $2\pi A/\lambda$ at its mean, not $4A/\lambda$, and its hump contains $A\lambda/\pi$, not $A\lambda/4$. Draining through both sides gives

$$
\frac{2D(2\pi A/\lambda)}{A\lambda/\pi}=\frac{4\pi^2D}{\lambda^2}.
$$

Since the limiting wavelength varies as the square root of the rate, the envelope value is low by the factor $\sqrt{32/39.5}=0.90$.

An error of 10 % is small for an estimate, but not for a cutoff. From $\ln g=-4\pi^2Dt/\lambda^2$,

$$
\frac{d\ln g}{d\ln\lambda}=\frac{8\pi^2Dt}{\lambda^2}=2k^2Dt,
$$

which equals $2\ln(1/\varepsilon)=13.8$ at the limit. Near the limit, the signal grows roughly as the fourteenth power of the wavelength. For a finite change, put $\lambda=q\lambda_{\min}$. Then $k^2Dt=\ln(1/\varepsilon)/q^2$, and

$$
\frac{\varepsilon}{g}=\exp\left[\left(\frac1{q^2}-1\right)\ln\frac1\varepsilon\right].
$$

At $q=0.9$ the relative error is about 5, and at $q=1.1$ it is 0.30. A reconstruction cut off at the unrounded envelope value, $2.15\sqrt{Dt}$, would thus admit components with errors of up to five times their true amplitude.

The dependence on noise is weak for the same reason. With $Dt$ fixed, $\lambda_{\min}/\sqrt{Dt}$ is 2.93 for $\varepsilon=10^{-2}$, 2.39 for $10^{-3}$, 2.07 for $10^{-4}$ and 1.69 for $10^{-6}$. Halving the limit requires a fourfold logarithm: starting from $10^{-3}$, the noise would have to fall to $10^{-12}$.

## A useful accuracy, and the longest anneal

At $\lambda_{\min}$ the recovered amplitude has an rms error of 100 %. If a relative error $r$ is demanded, with $r>\varepsilon$, the condition $\varepsilon/g\le r$ becomes $g\ge\varepsilon/r$. The previous algebra then holds with $\varepsilon$ replaced by $\varepsilon/r$:

$$
\lambda_r=2\pi\sqrt{\frac{Dt}{\ln(r/\varepsilon)}} .
$$

For $r=0.1$ and $\varepsilon=0.001$ the logarithm is $\ln100=4.605$, and $\lambda_r=2.93\sqrt{Dt}$. Tenfold better accuracy costs 22 % in wavelength.

The result can also be turned round. If a given period must remain recoverable at unit signal-to-noise, solving $g=\varepsilon$ for time gives the longest permissible anneal,

$$
t_{\max}=\frac{\lambda^2\ln(1/\varepsilon)}{4\pi^2D}.
$$

## A GaAs/AlGaAs superlattice

Take rough typical values for aluminium–gallium interdiffusion near 1120 K: $D=1.0\times10^{-17}$ cm²/s, which is $1.0\times10^{-3}$ nm²/s, and an anneal of 10 h, or 36 000 s. Then

$$
Dt=36\ \text{nm}^2,\qquad\sqrt{Dt}=6.0\ \text{nm}.
$$

The aluminium fraction is modulated with initial amplitude 0.1. Each point has noise 0.001 in aluminium fraction, and 200 points cover 14 periods. Hence

$$
\varepsilon=\frac{0.001}{0.1}\sqrt{\frac{2}{200}}=0.001 .
$$

The shortest recoverable wavelength is $2.39\times6.0$ nm $=14.3$ nm, or $1.43\times10^{-6}$ cm. At this wavelength the surviving amplitude is $10^{-4}$ in aluminium fraction, ten times below the noise of one point. Combining 200 points brings the standard error down to the same $10^{-4}$, so the wave is only level with its noise. For a signal of three standard errors, $g=3\varepsilon$, the wavelength must be $2.61\sqrt{Dt}$, or 15.6 nm. For a 10 % error the limit is 17.6 nm.

The error can also be found by simulation. At each wavelength, 4000 profiles with independent Gaussian point noise were generated, projected on the cosine and divided by $g$, with 200 points over 14 periods throughout. The rms errors relative to the true amplitude were 5.1 at $0.9\lambda_{\min}$, 1.01 at $\lambda_{\min}$ and 0.30 at $1.1\lambda_{\min}$. With this number of trials, a statistical scatter of about 1 % is expected.

A 10 nm period would not survive the 10 h anneal. With the same $D$ and $\varepsilon$, its longest anneal is

$$
t_{\max}=\frac{100\times6.908}{39.48\times10^{-3}}\ \text{s}\approx1.75\times10^4\ \text{s}=4.9\ \text{h}.
$$

## When the diffusivity is wrong

Suppose the true diffusivity is $D(1+\delta)$, while the inversion uses $D$. The recovered amplitude is then multiplied by

$$
\frac{e^{-k^2Dt(1+\delta)}}{e^{-k^2Dt}}=e^{-k^2Dt\,\delta}.
$$

At the limit the exponent is $-6.9\,\delta$, so a small error in $D$ is magnified about sevenfold. Averaging more data does not remove it.

For an Arrhenius law with activation energy $E$, a furnace hotter than assumed by $\Delta T$ gives

$$
1+\delta=\exp\left[\frac{E}{k_B}\left(\frac1T-\frac1{T+\Delta T}\right)\right],
$$

where $k_B$ is Boltzmann's constant. With $E=4$ eV, a rough value, $T=1120$ K and $\Delta T=2$ K, $\delta$ is 7.7 %. The recovered amplitude at 14.3 nm is then 0.59 of the true one.

## When the diffusivity depends on composition

A different kind of failure occurs when one wave creates another. Let $u=(c-\bar c)/A$, and let the diffusivity be $D(1+bu)$, so that it varies by a fraction $\pm b$ over the composition swing $\pm A$. Since $(1+bu)\,\partial u/\partial x=\partial(u+bu^2/2)/\partial x$,

$$
\frac{\partial u}{\partial t}=D\frac{\partial^2}{\partial x^2}\left(u+\frac b2u^2\right).
$$

Start with a single wave of period $2\lambda$ and amplitude $A$. Its wavenumber is $k/2$, where $k$ still belongs to the period $\lambda$. To lowest order in $b$ it decays as $a_1=e^{-k^2Dt/4}$. Its square is

$$
u^2=a_1^2\cos^2\frac{kx}{2}=\frac{a_1^2}{2}(1+\cos kx),
$$

so $bu^2/2$ contains $(b a_1^2/4)\cos kx$. The amplitude $a_2$ of the wave with period $\lambda$, initially zero, obeys to first order in $b$

$$
\frac{da_2}{dt}=-k^2Da_2-\frac b4k^2D\,e^{-k^2Dt/2}.
$$

Multiply by $e^{k^2Dt}$ and move the first term on the right to the left:

$$
\frac{d}{dt}\left(a_2e^{k^2Dt}\right)=-\frac b4k^2D\,e^{k^2Dt/2}.
$$

Integration from zero to $t$ gives

$$
a_2e^{k^2Dt}=-\frac b2\left(e^{k^2Dt/2}-1\right)=-\frac b2\left(\frac1{\sqrt g}-1\right).
$$

The left side is what the constant-$D$ inversion reports as the initial amplitude, in units of $A$. It is entirely false. For positive $b$ its negative sign means flattened crests, where diffusion is faster, and sharper troughs. It is large because the square of the long wave decays only as $\sqrt g$, while a genuine short wave decays as $g$.

At the noise limit $1/\sqrt g=31.6$. For $b=0.1$ the false amplitude is $-0.05\times30.6=-1.53$, larger than a true component of amplitude $A$. Solving the full nonlinear equation numerically, with Fourier derivatives on 32 points and a stiff time integrator, also gives $-1.53$. A variation of 6.5 % already makes the false amplitude equal to $A$.

This effect sets a separate limit. For the single initial cosine considered here, requiring the false amplitude to stay below $rA$ gives

$$
k^2Dt\le2\ln\left(1+\frac{2r}{|b|}\right).
$$

For $b=0.1$ and $r=1$ the right side is $2\ln21=6.09$, so the wavelength must exceed $2.55\sqrt{Dt}$, or 15.3 nm. For $r=0.1$ it is $2\ln3=2.20$, and the limit becomes $4.24\sqrt{Dt}$, or 25.4 nm. The wavelength of 17.6 nm, which kept the noise error to 10 %, is therefore not long enough. There $g=0.01$, and the false amplitude is $0.05\times9=0.45$ of $A$ in size.

Other initial profiles give other limits. A square wave of period $2\lambda$ that swings by $\pm A$ has a fundamental of amplitude $4A/\pi$, whose square is 1.6 times larger. With $b=0.1$ and $r=0.1$, this fundamental alone would raise the limit from 25.4 to 29.7 nm. Products of neighbouring odd harmonics enter with the opposite sign and cancel part of the effect, and solving the nonlinear equation numerically for the full square wave gives about 28 nm.

## Depth resolution and atomic planes

If the depth probe has a Gaussian response of standard deviation $\sigma$, the averaging rule supplies a further factor $e^{-k^2\sigma^2/2}$. The total exponent is $-k^2(Dt+\sigma^2/2)$, so $Dt$ is replaced by $Dt+\sigma^2/2$ in the limit. For $\sigma=2$ nm, 36 nm² becomes 38 nm², and the shortest wavelength rises from 14.3 to 14.7 nm. This assumes that the response is known and included in the inversion.

Atoms move between planes of spacing $d$, about 0.28 nm here. With hopping rate $D/d^2$ to each neighbouring plane, a cosine decays at the rate

$$
\frac{2D}{d^2}(1-\cos kd)=k^2D\left[1-\frac{(kd)^2}{12}+\cdots\right].
$$

The decay is slightly slower than in the continuum, and $\ln g$ rises by about $k^2Dt(kd)^2/12$. For 51 planes per period, or 14.28 nm, diagonalizing the hopping matrix gives a surviving amplitude 0.88 % higher. This is negligible beside the other effects.

## How far the example represents a real sample

Interdiffusion in GaAs/AlGaAs depends on doping and on arsenic pressure as well as temperature, so the chosen $D$ is illustrative and not a material constant. Published values near this temperature differ by more than a factor of ten, and activation energies up to about 6 eV have been reported. Since $\lambda_{\min}\propto\sqrt D$, a tenfold larger $D$ would raise the limit from 14.3 to about 45 nm at the same time and noise. The assumed point noise, 1 % of the modulation amplitude, and its independence from point to point are favourable. If the noise is itself a wave of the same period with random phase, averaging brings no gain, $\varepsilon$ is 0.01 and the limit is 17.6 nm. If that wave is locked in phase with the signal, $\varepsilon$ is 0.014 and the limit is 18.3 nm. The 10 % variation of $D$ is an illustrative size, not a measured one. For a single initial cosine of twice the period, it raises the wavelength needed for a 10 % error from 17.6 to 25.4 nm. The furnace offset of 2 K is stricter still: $e^{-k^2Dt\,\delta}\ge0.9$ with $\delta=0.0767$ requires $k^2Dt\le0.1054/0.0767=1.37$, hence a wavelength of at least $5.4\sqrt{Dt}$, or about 32 nm. The projection also separates one component cleanly only if the other components fit the measured window in whole periods. A longer wave of amplitude $A$ with 7.5 periods in the 14-period window adds, depending on its phase, up to $5A$ to the recovered amplitude at $g=0.001$ and up to about $A$ at $g=0.01$. The rule $2.4\sqrt{Dt}$ thus marks where noise ends recovery when $D$ is constant and known and such leakage from longer waves is absent or has been removed. A trustworthy amplitude also needs a bound on the variation of $D$ and close control of the annealing temperature.
